Density profile and dead layer of an electron gas at a wall

In a model of an n-type GaAs gate with 1.0 × 10¹⁸ electrons per cm³, an impenetrable barrier costs the gas as many electrons as would be lost by emptying the first 3.81 nm. Yet the calculated density at that very depth is already 46 per cent of its bulk value, and at 9.31 nm it is 8.6 per cent above it. The missing electrons are therefore not missing from an empty strip. The length of 3.81 nm is an integrated deficit, and its value follows from the way standing waves fill a Fermi sphere.

Take non-interacting electrons of spin 1/2 and effective mass m in one isotropic parabolic band. They occupy z > 0 at zero temperature, in a flat potential, with an impenetrable plane at z = 0. The bulk far from the wall fixes the chemical potential and hence the Fermi wavenumber kF. The quantities to be found are the density n(z) and the dead-layer thickness

d = ∫₀^∞ [1 − n(z)/n₀] dz,

where n₀ is the bulk density. A positive d means that electrons are missing.

To count states, place a second hard wall at z = L and let L grow later. The wave function must vanish at both walls, so its normalized z-dependence is

u_j(z) = √(2/L) sin(k_j z), k_j = jπ/L, j = 1, 2, 3, …

The value j = 0 gives a function that is zero everywhere and is no state. Negative j repeats the same functions with a change of sign and adds nothing. Parallel to the wall the states are plane waves with wavevector q, and the energy is ħ²(q² + k²)/(2m). For a given k, the filled states have q² < kF² − k². This is a disc of area π(kF² − k²), with 1/(2π)² plane waves per unit wavevector area and unit wall area. Two spins give

f(k) = 2π(kF² − k²)/(2π)² = (kF² − k²)/(2π)

electrons per unit wall area in each filled mode. The density is the sum of f(k_j) u_j(z)². As L → ∞ at fixed z, the spacing π/L turns the sum into an integral:

n(z) = (2/L) Σ_j f(k_j) sin²(k_j z)
→ (2/π) ∫₀^{kF} f(k) sin²(kz) dk
= (1/π) ∫₀^{kF} f(k) [1 − cos(2kz)] dk.

The last line uses 2 sin²(kz) = 1 − cos(2kz). The first term is independent of position and gives the bulk density,

n₀ = (1/2π²) ∫₀^{kF} (kF² − k²) dk = (1/2π²)(kF³ − kF³/3) = kF³/(3π²).

The cosine term is the interference between the wave running towards the wall and the reflected wave. Call its integral

I(z) = ∫₀^{kF} (kF² − k²) cos(2kz) dk.

Integrate by parts. The boundary term (kF² − k²) sin(2kz)/(2z) is zero at both ends: at kF through its first factor, at k = 0 through the sine. Since the derivative of kF² − k² is −2k, what remains is

I = (1/z) ∫₀^{kF} k sin(2kz) dk
= (1/z) [−kF cos(2kF z)/(2z) + sin(2kF z)/(4z²)].

With x = 2kF z this becomes I = (sin x − x cos x)/(4z³). The relative deficit is I/(2π²n₀), and 2π²n₀ = 2kF³/3, so that

I/(2π²n₀) = 3(sin x − x cos x)/(8kF³z³) = 3(sin x − x cos x)/x³.

The density profile is therefore

n(z)/n₀ = 1 − 3(sin x − x cos x)/x³, x = 2kF z.

An explicit sum over the modes of a slab of width 5000/kF agrees with this formula. At eight depths between x = 0.1 and x = 12π, the largest difference in n/n₀ is 9.2 × 10⁻⁸.

Close to the wall, expand the numerator:

sin x − x cos x = x³/3 − x⁵/30 + …,

n/n₀ = x²/10 + … = (2/5)(kF z)² + …

The quadratic rise has a direct reading. Each mode contributes a relative density 2 sin²(kz) ≈ 2k²z², and the average of k² over a filled Fermi sphere is one third of 3kF²/5, which is kF²/5.

Far from the wall the larger term in the numerator is x cos x, and

n/n₀ − 1 = 3 cos x/x² − 3 sin x/x³.

The leading oscillation has period π/kF in z and falls as 1/z². To locate the first maximum, differentiate the relative deficit g(x) = 3(sin x − x cos x)/x³. The derivative of the numerator's bracket is x sin x, so

g′(x) = 3[x² sin x − 3 sin x + 3x cos x]/x⁴.

The first positive zero of g′ is at x = 5.7635. There g has its first minimum and the density its first maximum, 1.0862 n₀.

The deficit should first be integrated to a finite depth Z, because the oscillations make the approach to the limit worth seeing. Let X = 2kF Z. Since dz = dx/(2kF), the deficit accumulated up to Z is G(X)/(2kF), where

G(X) = 3 ∫₀^X (sin t − t cos t)/t³ dt.

Integrate by parts, taking 1/t³ as the derivative of −1/(2t²). The bracket has derivative t sin t. At the lower limit the boundary term vanishes, because the bracket starts as t³/3. Hence

G(X) = (3/2) [∫₀^X (sin t)/t dt − (sin X − X cos X)/X²].

The second term vanishes as X → ∞. For the first, write 1/t = ∫₀^∞ e^{−st} ds and do the t-integral:

∫₀^X (sin t)/t dt = ∫₀^∞ [1 − e^{−sX}(cos X + s sin X)]/(1 + s²) ds.

The part without the exponential is ∫₀^∞ ds/(1 + s²) = π/2. The other part is smaller in magnitude than 2/X, because (1 + s)/(1 + s²) is less than 2 for s ≥ 0. Thus G(∞) = (3/2)(π/2) = 3π/4, and

d = (3π/4)/(2kF) = 3π/(8kF).

The way the limit is reached follows from the far profile. Beyond X the remaining integral is that of −3 cos t/t² + 3 sin t/t³, and one more integration by parts gives

G(X) = 3π/4 − 3 sin X/X² + terms of order 1/X³.

The accumulated deficit overshoots and undershoots its final value, since regions of excess density follow regions of shortage. At the depth z = d the variable x equals 3π/4 whatever kF may be, so the density there is 0.4557 n₀ at every kF in this model.

The same thickness can be found by counting electrons, without the profile. The slab holds Σ_j f(k_j) electrons per unit area, with j starting at 1. The trapezoidal rule for an integral from k = 0 would also contain half of the term at j = 0:

(π/L) [f(0)/2 + Σ_{j≥1} f(k_j)] ≈ ∫₀^{kF} f(k) dk.

Solving for the sum, and using (1/π)∫f dk = n₀, gives

Σ_{j≥1} f(k_j) ≈ n₀L − f(0)/2.

At the upper end f goes to zero linearly, and the error from the last, partly filled interval is of order kF/L. It disappears for a wide slab. The deficit f(0)/2 belongs to two equal walls, so each wall loses

f(0)/4 = kF²/(8π)

electrons per unit area. Division by n₀ = kF³/(3π²) gives 3π/(8kF) again. For a slab of width 500, in units where kF is close to 1, explicit counting averaged over sixteen Fermi wavenumbers spread across one level spacing gives kF d = 1.17810. The formula gives the same digits.

Fixed kF is part of the statement. If instead a wide slab keeps a fixed number N of electrons per area while its walls become hard, the electrons must fit into an effective width: N = n₀(L − 2d). Because n₀ varies as kF³, kF rises by the fraction 2d/(3L) to leading order in d/L. The bulk density rises with it, and the comparison is no longer one at constant chemical potential.

Counting also shows which electrons matter. For any smooth occupation f(k) that falls off at large k, integrating the interference term from the wall to depth Z gives

(1/π) ∫₀^∞ f(k) sin(2kZ)/(2k) dk.

As Z grows, the factor sin(2kZ)/(2k) oscillates rapidly except where k is of order 1/Z, and its integral over k stays at π/4. The result tends to f(0)/4. The total deficit is thus governed by waves moving almost parallel to the wall, for which the first half-wavelength reaches far into the gas.

This allows a second case, a gas at temperature T. The two-dimensional density of states is m/(πħ²), including spin. Integrating the Fermi function over the in-plane energy gives, with chemical potential μ,

f_T(k) = (m k_B T/πħ²) ln{1 + exp[(μ − ħ²k²/2m)/(k_B T)]}.

The dead layer is now d_T = f_T(0)/(4n₀). When the gas is dilute enough for the exponential to be small, the logarithm equals the exponential. With the thermal wavelength λ = √(2πħ²/(m k_B T)), one has m k_B T/(πħ²) = 2/λ², and therefore

f_T(0) = (2/λ²) e^{μ/k_B T},
n₀ = (1/π)∫₀^∞ f_T(k) dk = (2/λ³) e^{μ/k_B T}.

The Gaussian integral used in the second line is ∫₀^∞ exp[−ħ²k²/(2m k_B T)] dk = π/λ. The ratio gives d_T = λ/4. The thickness is then set by the thermal wavelength and no longer depends on density. A dead layer does not require a Fermi surface, whereas the slowly decaying oscillation does.

The example is a GaAs gate on an undoped AlAs barrier at 4.2 K. Its inputs are rough typical values: a mass of 0.067 electron masses, a relative permittivity of 12.9 and the density of 1.0 × 10¹⁸ cm⁻³ already given. That density is 0.0010 nm⁻³, so

kF = (3π² × 0.0010 nm⁻³)^{1/3} = 0.3094 nm⁻¹,
d = 1.1781/(0.3094 nm⁻¹) = 3.81 nm = 38.1 Å.

The Fermi energy is EF = ħ²kF²/(2m) = 0.0544 eV. The oscillation period is π/kF = 10.15 nm, and the first maximum lies at 5.7635/(2 × 0.3094 nm⁻¹) = 9.31 nm. The density is 3.8 per cent of n₀ at 1 nm, 14.5 per cent at 2 nm and 68 per cent at 5 nm. At 15 nm it is 96.5 per cent, below the bulk value again. The mass enters EF but not d: at zero temperature and fixed density the profile depends on kF alone.

The thermal energy at 4.2 K is 0.362 meV, far below EF, and d remains 3.81 nm to the digits quoted. At 300 K and the same bulk density it becomes 3.26 nm in the parabolic band, about 14 per cent less; a nonparabolicity of 0.6 eV⁻¹ lowers this to 3.20 nm. Temperature also damps the oscillations. The logarithm in f_T has singularities where ħ²k²/(2m) = μ ± iπk_B T. For a degenerate gas, μ ≈ EF, and the nearest one lies at

k ≈ kF + iπ m k_B T/(ħ²kF).

Moving the integration path of e^{2ikz} up to this point shows that the oscillation decays as exp(−z/ℓ), with

ℓ = ħ²kF/(2π m k_B T).

At 4.2 K this length is 155 nm, so heat leaves the first few oscillations nearly untouched.

The flat potential is a more serious assumption. Suppose that the positive donor charge is uniform and reaches up to the wall. The missing electrons leave a positive charge per area of

e n₀ d = (1.602 × 10⁻¹⁹ C)(1.0 × 10¹⁸ cm⁻³)(3.81 × 10⁻⁷ cm) = 0.061 μC/cm².

For the deep bulk to be free of field, an equal negative charge must sit beyond the barrier. By Gauss's law the field in the GaAs at the wall then has magnitude e n₀ d/ε = 0.053 MV/cm, where ε is the permittivity of GaAs. It points towards the wall. This is about a tenth of a rough breakdown field of 0.5 MV/cm.

To first order, find the potential that this field produces when the density keeps its flat-potential form. With φ the electrostatic potential and zero field in the deep bulk, integrating Poisson's equation twice gives

φ(∞) − φ(0) = (e/ε) ∫₀^∞ dz ∫_z^∞ [n₀ − n(z′)] dz′
= (e/ε) ∫₀^∞ z [n₀ − n(z)] dz.

Exchanging the integrals leaves no boundary term, since the deficit beyond Z falls as 1/Z² and is multiplied by Z. With z = x/(2kF), the moment is

∫₀^∞ z [n₀ − n(z)] dz = [3n₀/(4kF²)] ∫₀^∞ (sin x − x cos x)/x² dx.

The integrand is the derivative of −(sin x)/x. Its integral up to X is 1 − (sin X)/X, which tends to 1. The potential step is therefore

φ(∞) − φ(0) = 3e n₀/(4εkF²) = 0.0110 V.

An electron has negative charge, so its potential energy is higher at the wall by 0.0110 eV, or 20 per cent of EF. The first-order field pushes electrons away from the wall out to about 5.4 nm; beyond that it alternates in sign with the oscillations and reaches only about 5 per cent of its wall value. With this outside charge a self-consistent Hartree solution changes the profile very little: the step stays at 0.011 eV, and n/n₀ at z = d and at the first maximum moves by less than 0.005. Gauss's law ties the total deficit to the outside charge. If that charge is held at −e n₀ d, the integrated thickness stays d.

With no outside charge, and still a field-free bulk, the integrated deficit must vanish. Electrons then gather elsewhere near the wall to compensate the shortage. The scale of the bending can be estimated from linear Thomas–Fermi screening. Since n₀ varies as EF^{3/2}, a small potential φ changes the density by 3n₀eφ/(2EF). Poisson's equation becomes φ″ = φ/λ_s², with

λ_s = √[2εEF/(3e²n₀)] = 5.09 nm.

For an estimate, treat the charge e n₀ d of the missing electrons as a thin sheet at the wall, screened by the gas. With no field behind the sheet, the field just inside it has magnitude e n₀ d/ε and decays over λ_s. The bending is then e n₀ d λ_s/ε = 0.027 V, and the corresponding energy is half of EF. As λ_s is comparable with d and the bending is not small, this number is a scale and not a solution. It shows that the hard-wall profile cannot be carried over unchanged to a gate without the balancing charge.

A real barrier also has a finite height. Let V be its height above the GaAs band edge and m_b its mass. Inside the gas the wave is sin(kz + δ); in the barrier, z < 0, it is proportional to e^{κz}. Continuity of the wave function and of its derivative divided by the mass requires

(k/m) cot δ = κ/m_b, tan δ = k m_b/(mκ),

κ = √{2m_b[V − ħ²k²/(2m)]}/ħ.

The change of in-plane energy caused by the two different masses is neglected. With a hard wall far away at L, the allowed wavenumbers obey kL + δ(k) = jπ. The density of modes in k is therefore (L + δ′)/π, where the prime denotes d/dk, and the extra electrons per area are

(1/π) ∫₀^{kF} f δ′ dk = −(1/π) ∫₀^{kF} f′ δ dk = (1/π²) ∫₀^{kF} k δ(k) dk.

The boundary terms vanish because δ(0) = 0 and f(kF) = 0, and the last step uses f′ = −k/π. These are electrons in the whole state, including its tail in the barrier. The thickness becomes

d_b = d − [1/(π²n₀)] ∫₀^{kF} k δ(k) dk.

If δ ≈ kb with a constant length b, the correction is b kF³/(3π²n₀) = b: the effective wall moves back by b. For rough AlAs values V = 1.0 eV and m_b = 0.15 electron masses, the full formula gives d_b = 2.69 nm, which is 29 per cent less than the hard-wall value. Keeping the in-plane mass change lowers this to 2.68 nm. The band-edge mass is a larger uncertainty, because the electrons lie almost 1 eV inside the AlAs gap: a two-band estimate with a direct gap of 3.1 eV reduces the mass there to about 0.10 electron masses and gives about 2.9 nm, 25 per cent less than the hard-wall value. Diagonalizing the finite-barrier problem in a 200 nm slab, and averaging over 32 Fermi wavenumbers from kF to one level spacing above it, gives 2.602 nm on a grid of 0.1 nm, and 2.597 nm when the grid is refined to 0.025 nm. The phase-shift formula averaged over the same wavenumbers gives 2.595 nm.

Exchange has an energy of the same size as the first-order electrostatic step. For an electron at the Fermi surface of a uniform gas, its magnitude is the integral of e²/(εp²) over the filled sphere, divided by (2π)³, where p is the distance from a point on the sphere's surface. In polar coordinates about that point the radial integral is 2kF cos θ, and the angular integral over a hemisphere gives 2πkF. The result is e²kF/(4π²ε) = 0.011 eV. Its variation near the wall has not been included in the profile.

Heavily doped GaAs gates on undoped (Al,Ga)As barriers have been made as parts of field-effect transistors, and the example lies in that regime. The barrier height used here is meant for pure AlAs at the Γ point; a mixed barrier with less aluminium is lower there and lets the electrons penetrate further. The finite barrier alone moves the thickness from 3.8 nm to between 2.7 and 2.9 nm, depending on the barrier mass used inside the gap, while the effect of electrostatics depends on the charge across the barrier. The donors are also discrete: a cube that holds one donor on average has an edge of 10.0 nm, more than twice d, so a uniform background can describe only a lateral average. A rough mobility of 3000 cm²/Vs implies a transport mean free path ħkFμ_e/e = 61 nm, with μ_e the mobility. This is not the range of the oscillations: mobility gives little weight to small-angle scattering by the charged donors, which also damps the interference, so disorder limits the oscillations to a shorter distance. Nonparabolicity of 0.6 eV⁻¹ lowers EF to 0.0528 eV but leaves kF unchanged at fixed density. For a 10 nm barrier, the estimate exp(−2κw), with w its width and the energy at EF, is 2 × 10⁻¹⁷ through Γ with the band-edge mass (about 10⁻¹⁴ with the lighter two-band mass inside the gap) and 3 × 10⁻⁸ through the lower X barrier. The latter assumes a height of 0.2 eV and a mass of 0.20 electron masses, the light transverse mass of an X valley. On a (001) barrier this mass applies to the valleys lying in the plane, which an electron from Γ can enter only if scattering supplies a large in-plane wavevector. The X valley along the normal needs no such scattering, but its mass in that direction is about 1.1 electron masses, and the same estimate then gives 2 × 10⁻¹⁸.

An inversion layer under a gate is a different system. There the field itself confines the electrons into discrete subbands, and no uniform bulk exists at the far side to define n₀. The wave functions still vanish at a hard wall, but the distance of the charge from the interface depends on the confining field, and 3π/(8kF) does not give it. The derived thickness belongs to a degenerate gas that is deep compared with 1/kF, with a nearly flat potential and a barrier high enough for penetration to be small beside d. The numerical output below lists the values for the example.

Values computed for the example and the checks

```
test: largest profile error, n/n0 = 9.2e-08
test: kF*d from slab count = 1.17810 (dimensionless)
test: kF*d from formula = 1.17810 (dimensionless)
first density maximum at 2 kF z = 5.7635 (dimensionless)
input (rough): electron density = 1.0e+18 cm^-3
input (rough): GaAs mass = 0.067 electron masses
input (rough): relative permittivity = 12.9
input (rough): AlAs Gamma barrier = 1.00 eV
input (rough): AlAs Gamma mass = 0.15 electron masses
input (rough): AlAs X barrier = 0.20 eV
input (rough): AlAs X tunnelling mass = 0.20 electron masses
input: barrier width = 10.0 nm
input (rough): mobility = 3000 cm2/Vs
input (rough): nonparabolicity = 0.60 1/eV
input (rough): breakdown field = 0.50 MV/cm
input: temperature of use = 4.2 K
Fermi wavenumber = 0.3094 1/nm
Fermi energy = 0.0544 eV
hard-wall dead layer = 3.808 nm = 38.08 angstrom
oscillation period pi/kF = 10.15 nm
first maximum at z = 9.31 nm
density ratio at first maximum = 1.0862
density ratio at z = 1.000 nm: 0.0378
density ratio at z = 2.000 nm: 0.1450
density ratio at z = 3.808 nm: 0.4557
density ratio at z = 5.000 nm: 0.6821
density ratio at z = 15.000 nm: 0.9650
missing sheet charge = 0.0610 uC/cm2
GaAs field at wall = 0.0534 MV/cm
field / breakdown field = 0.107
first-order potential step = 0.0110 V
potential step energy / Fermi energy = 0.202
Thomas-Fermi screening length = 5.09 nm
bending scale without outside charge = 0.0272 V
finite-barrier dead layer = 2.688 nm
finite-barrier reduction = 29.4 percent
test: mean finite-barrier d, diagonalized = 2.602 nm
test: mean finite-barrier d, formula = 2.595 nm
thermal energy at 4.2 K = 0.362 meV
dead layer at 4.2 K = 3.808 nm
thermal damping length at 4.2 K = 154.7 nm
dead layer at 300 K = 3.257 nm
exchange energy size at kF = 0.0110 eV
nonparabolic Fermi energy = 0.0528 eV
mean free path from mobility = 61.1 nm
mean donor spacing = 10.0 nm
Gamma tunnelling factor = 1.7e-17
X tunnelling factor = 2.6e-08
```
